Transverse electron focusing: notes from the terminal equations to a Bi crystal plate

Conventions. The sample is a thin conducting plate filling y > 0, with its edge along x. The injector i sits on the edge at x = 0 and the collector c is centred at x = L > 0. Both far ends of the plate are grounded contacts that absorb every electron reaching them. The magnetic field is normal to the plate, e > 0 is the elementary charge, and electrons carry −e. Temperature is zero, the response is linear, and each mode is twofold spin degenerate. T_ba is the transmission from contact a to contact b, summed over modes. There is no scattering inside the plate, and I treat the motion classically, without interference between paths.

PROBLEM 1. From terminal equations to a nonlocal resistance

Current I_i enters at the injector, the collector draws no current, and the ground contacts are at zero voltage. Find V_c/I_i in terms of transmissions.

Solution. Contact a has N_a modes, of which R_a are reflected back into it in total. The Landauer–Büttiker equations for the two contacts that are not grounded are

I_i = (2e²/h) [(N_i − R_i) V_i − T_ic V_c],
0 = (2e²/h) [(N_c − R_c) V_c − T_ci V_i].

I define G_a = (2e²/h)(N_a − R_a). This is the conductance of contact a when all other contacts are grounded. The second equation gives V_i = (N_c − R_c) V_c / T_ci. I insert this into the first and solve:

V_c/I_i = (2e²/h) T_ci / [G_i G_c − (2e²/h)² T_ci T_ic].

The second term in the denominator describes electrons travelling from the collector back to the injector. If no such path exists, T_ic = 0 and

V_c/I_i = (2e²/h) T_ci / (G_i G_c).   (A)

It is useful to define the fraction F = T_ci/(N_i − R_i). This is the share of the electrons entering the plate from the injector that ends in the collector. Then (A) reads

V_c/I_i = F/G_c.   (B)

The injector conductance has cancelled. What remains is to find F and G_c, and to show when T_ic vanishes.

PROBLEM 2. One skip along the edge

The Fermi contour is closed and strictly convex, and the energy rises outward through it. An electron leaves the edge, turns in the field and meets the edge again. How far along x has it moved, and in which direction?

Solution. Let the field component along z be −B with B > 0. The semiclassical equation ħ dk/dt = −e v × B has the components

ħ dk_x/dt = eB v_y,   ħ dk_y/dt = −eB v_x.

Integrating over time turns velocities into displacements:

Δy = ħ Δk_x/(eB),   Δx = −ħ Δk_y/(eB).

The orbit in real space is thus the contour turned by a right angle and scaled by ħ/(eB). Between two successive contacts with the edge Δy = 0, so k_x returns to its starting value. The start and the end of the arc are the two points where a line of constant k_x cuts the contour.

The electron starts with v_y > 0. Energy rises outward, so this is the upper of the two points, and the arc ends at the lower one. If D(k_x) denotes the length of the chord between them, Δk_y = −D and the skip length is

d(k_x) = ħ D(k_x)/(eB) > 0.   (C)

Every skip goes towards +x, from injector to collector. An electron from the collector skips away from the injector and never reaches it, so T_ic = 0 and equation (A) holds.

Reversing the field reverses the sign of Δx. Injected electrons then skip towards −x, T_ci = 0, and the collector voltage vanishes. The focusing signal therefore exists for one field sign. The reciprocity relation T_ci(B) = T_ic(−B) adds that exchanging the roles of the two contacts moves the signal to the other sign.

Specular reflection at a straight edge conserves k_x and energy. It takes the electron from the lower point of the chord back to the upper one. The next skip has the same chord, so the p-th landing is at x = p d(k_x).

PROBLEM 3. Caustics at the edge

The injector is much narrower than L and is treated as a point. It fills all outgoing states at the Fermi energy uniformly. Where do the landing points pile up, and at which fields does a pile-up meet the collector?

Solution. I first need the distribution over k_x. The current leaving in an interval dk_x at the Fermi energy is proportional to

dk_x ∫ dk_y v_y δ(E − E_F) = dk_x/ħ,

because v_y = (1/ħ) ∂E/∂k_y. The injected current is therefore uniform in k_x over the full extent of the contour along the edge. I call half of this extent K.

The p-th landing point is x = pħD(k_x)/(eB). Landing points accumulate where x is stationary in k_x, which is where D is stationary. For a strictly convex contour this happens at the longest chord along k_y. I call its length D₀ and its position k*. At that chord the upper and lower branches of the contour have equal slopes, so the tangents at its two ends are parallel.

Suppose that D ≈ D₀ − (C/2)(k_x − k*)² near the maximum, with C > 0. With X_p = pħD₀/(eB), the distance below the caustic is

X_p − x = (pħC/2eB)(k_x − k*)².

Two values of k_x reach each x. Their combined density per unit length, normalised to one injected electron, is

n_p(x) ≈ (1/K) / √[2 (pħC/eB)(X_p − x)]   for x just below X_p,

and it is zero beyond X_p. The edge carries an inverse-square-root singularity at X_p. Setting X_p = L gives the focusing fields:

B_p = pħD₀/(eL),   p = 1, 2, 3, …   (D)

For a circular contour of radius k_F the longest chord is the diameter, D₀ = 2k_F, and

B_p = 2pħk_F/(eL).

The spacing of the fields is the same from peak to peak, and it measures one length of the contour.

PROBLEM 4. Which length of the contour is it?

Take an elliptic contour centred at k = 0, with semi-axes a > b. The long axis is inclined at an angle φ to the edge normal. Find D₀ and the landing distribution. Compare D₀ with the caliper width W, the full extent of the contour along k_y.

Solution. The contour is αk_x² + 2βk_x k_y + γk_y² = 1 with

α = sin²φ/a² + cos²φ/b²,
β = sin φ cos φ (1/a² − 1/b²),
γ = cos²φ/a² + sin²φ/b².

These obey αγ − β² = 1/(a²b²). Solving the quadratic for k_y and subtracting its two roots gives

D(k_x) = (2/γ) √[γ − k_x²/(a²b²)].

The chord shrinks to zero at k_x = ±K, with

K = ab√γ = √(a² sin²φ + b² cos²φ).

Hence

D(k_x) = D₀ √(1 − k_x²/K²),   D₀ = 2ab/K.   (E)

The longest chord passes through the centre. Its half-length is the radius of the ellipse in the direction of the edge normal.

The caliper width follows from the extreme values of k_y:

W = 2 √(a² cos²φ + b² sin²φ).

To compare the two lengths I multiply by K and square:

K²(W² − D₀²)/4 = (a² − b²)² sin²φ cos²φ.

The right side is positive unless a principal axis lies along the edge normal. So D₀ < W for an inclined ellipse, and the two lengths agree when a principal axis is normal to the edge. It is the chord that enters the focusing field. The caliper points do not share one value of k_x in the inclined case, and no single skip connects them.

The landing distribution now follows in closed form. With u = k_x/K uniform between −1 and 1, the p-th landing is at x = X_p √(1 − u²). The fraction landing closer than x is the fraction with |u| > √(1 − x²/X_p²), which is

P_p(x) = 1 − √(1 − x²/X_p²)   for 0 ≤ x ≤ X_p.   (F)

Its derivative is the density n_p(x) = x / [X_p √(X_p² − x²)]. Near X_p this becomes 1/√[2X_p(X_p − x)], in agreement with Problem 3, since C = D₀/K² for the ellipse. Shape and inclination enter the distribution through X_p alone.

PROBLEM 5. A collector of finite width and an imperfect edge

The collector covers the edge from x₁ = L − w/2 to x₂ = L + w/2 and absorbs every electron landing there. At each contact with the bare edge an electron is reflected specularly with probability s < 1, independent of k_x. Find the part of F carried by electrons whose reflections were all specular, and compare successive peaks.

Solution. An electron making its p-th landing has been reflected p − 1 times, which gives a weight s^(p−1). From (F), the fraction of p-th landings inside the collector is

f(X_p) = 0   for X_p ≤ x₁,
f(X_p) = √(1 − x₁²/X_p²)   for x₁ < X_p ≤ x₂,
f(X_p) = √(1 − x₁²/X_p²) − √(1 − x₂²/X_p²)   for X_p > x₂.

An electron must be counted at its first landing in the collector. If its p-th landing is inside, its previous one was at or below (p − 1)x₂/p. This lies below x₁ whenever pw < x₂, so up to that p no electron is counted twice. For any P with Pw < x₂ I can write

F = Σ s^(p−1) f(X_p) + remainder,   p = 1 … P.   (G)

The remainder consists of electrons that survived at least P specular reflections. It is therefore at most s^P.

The function f rises from zero as X_p grows from x₁ to x₂. Beyond x₂ it falls, because the derivative of √(1 − x²/X²) with respect to X is x²/[X² √(X² − x²)], which increases with x. The maximum is at X_p = x₂, where the caustic touches the far lip of the collector:

f_max = √(1 − x₁²/x₂²) = √(2Lw)/(L + w/2).   (H)

The field of this maximum is B_p L/(L + w/2), and it tends to B_p when w/L tends to zero.

The index p has dropped out of f_max. In the sum for F, the maxima of successive terms thus stand in the ratio

s^p f_max / (s^(p−1) f_max) = s.

The specularity of the edge is the ratio of neighbouring focusing contributions. This holds for the individual terms. At a given peak the measured F also contains the terms of higher index, whose caustics lie beyond the collector.

Diffusely reflected electrons also skip towards +x, by Problem 2. Those that reach the collector add a further positive part to F, which is not included in (G). The resistances below are the specular part.

PROBLEM 6. The conductance of the collector

The collector reservoir fills the outgoing states uniformly over the width w. It reflects nothing at its own opening. Find G_c for the elliptic contour, including electrons that skip straight back into the collector. Take w < X₁.

Solution. Without returning electrons, a voltage V drives the current

I = e w · [2/(2π)²] · (∫dk_x/ħ) · eV = (2e²/h)(Kw/π) V.

The factor 2 is spin, and ∫dk_x/ħ is the flux integral of Problem 3 over the whole contour, from k_x = −K to k_x = K. The mode number in this classical count is N_c = Kw/π.

Next come the returns. An electron starts at a distance y before the downstream lip, with y uniform between 0 and w. It is reabsorbed if its first skip is shorter than y. If the first skip clears the lip, all later skips lead further away, whether the reflections are specular or diffuse. The escaping fraction is therefore

A = (1/w) ∫₀^w √(1 − y²/X₁²) dy = ½ [√(1 − η²) + (arcsin η)/η],   η = w/X₁,

and the conductance is

G_c = (2e²/h)(Kw/π) A.   (I)

Combining (B), (G) and (I) gives the specular focusing spectrum:

V_c/I_i = (h/2e²) · π/(K w A) · Σ s^(p−1) f(X_p),   X_p = pħD₀/(eB).   (J)

The chord D₀ along the edge normal sets the fields. The half-extent K along the edge sets the resistance scale through the collector conductance.

PROBLEM 7. A Bi single crystal with point contacts

A thin single-crystal Bi plate carries an injector and a collector on one straight edge, L = 10000 nm apart, and the collector is w = 500 nm wide. As a model I assume one elliptic electron contour with semi-axes a = 0.5 nm⁻¹ and b = 0.1 nm⁻¹, whose long axis is inclined by an assumed φ = 20° to the edge normal. The specularity is an assumed s = 0.5. Find the spectrum, and find what a change of edge direction does to it. The results belong to this model contour.

Solution. First the lengths of the contour. The half-extent along the edge is

K = √(a² sin²φ + b² cos²φ) = 0.195 nm⁻¹.

The longest chord along the edge normal is

D₀ = 2ab/K = 0.512 nm⁻¹,

while the caliper width in the same direction is W = 0.942 nm⁻¹. Equation (D) gives

B₁ = ħD₀/(eL) = 0.0337 T.

Had I put the caliper width in place of the chord, I would have obtained 0.0620 T. Read in reverse, a first peak at B₁ interpreted as a caliper would make the contour too narrow along the normal by the factor D₀/W = 0.544.

Next the collector. The classical mode number is Kw/π = 31.1. The escaping fraction A is 0.99960 at the maximum of the first term and 0.99642 at that of the third. Returning electrons thus change the conductance by less than one percent over these three peaks.

For the sum (G) I take P = 20 landings, which satisfies Pw < x₂. The remainder is then at most s^P = 9.5 × 10⁻⁷. Equation (H) gives f_max = 0.309.

Each line below lists the nominal field B_p, the field where the p-th term is largest, the resistance from that term alone, and the full specular resistance V_c/I_i at that field.

p = 1:  0.0337 T;  0.0329 T;  128 Ω;  132 Ω
p = 2:  0.0675 T;  0.0658 T;  64.2 Ω;  68.1 Ω
p = 3:  0.101 T;  0.0987 T;  32.2 Ω;  35.0 Ω

For contrast I evaluate (J) halfway between the first two nominal fields, at 3B₁/2. The first caustic then falls short of the collector and the first term is zero. The terms from p = 2 onward leave F = 0.0263 and a resistance of 10.9 Ω. This is below the values at both neighbouring peaks. At the reversed field the signal is zero, by Problem 2.

Finally, the edge direction. Suppose that further edges are cut from the same model crystal, with the same L. By (E),

eLB₁/(2ħ) = D₀/2 = ab/√(a² sin²φ + b² cos²φ),

which is the radius of the contour along the edge normal. With the long axis normal to the edge, B₁ = 2ħa/(eL) = 0.0658 T. With the short axis normal to the edge, B₁ = 2ħb/(eL) = 0.0132 T. Plotting eLB₁/(2ħ) as a polar radius against the direction of the edge normal therefore draws the elliptic contour itself. The ratio of successive single-term maxima, corrected for the small change of A, gives the specularity of each edge.